**Unit evanescent transmission between identical surfaces**

For two identical half-spaces with quasistatic reflection coefficient $r=iR$, $R>1$, across a vacuum gap $d$, the transmission at in-plane wavevector $k$ is $\mathrm{sech}^2(kd-\ln R)$, equal to one at $k=\ln(R)/d$. The program computes the transmission independently by summing thermal dipole sheets in one body and integrating the Joule heat in the other; the largest difference from the formulas is $9.3\times10^{-14}$. It also asserts the peak position and height for several complex phases, the half-height points, the number of channels per area, and the absence of a unit peak for $R=0.5$. For a local permittivity with rough silicon carbide parameters, a photon energy of 118.3 meV and a 20 nm gap, it finds $R=15.7$ and a peak at 0.138 nm$^{-1}$. Full Fresnel coefficients shift this peak by a relative $1.3\times10^{-5}$. With one crystal at 330 K and the other at 300 K, the estimated phonon softening and broadening lower the best transmission at this photon energy to 0.989 and the number of channels by 4%. At slightly lower photon energies the number of channels can rise instead.

## Numerical verification

```python
# RESULT UNDER TEST
# Two identical half-spaces, vacuum gap d, quasistatic reflection coefficient
# r = (eps-1)/(eps+1) = i*R with R > 1: the evanescent transmission tau(k)
# equals sech^2(k*d - ln R) and reaches one at k = ln(R)/d.
# Symbols: k in-plane wavevector, eps relative permittivity, k0 = omega/c.
# Example: cubic silicon carbide with rough typical phonon parameters.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar


def transmission(kd, r1, r2):
    """Quasistatic transmission from the two reflection coefficients."""
    x = np.exp(-2 * kd)
    return 4 * r1.imag * r2.imag * x / abs(1 - r1 * r2 * x)**2


def dipole_transmission(kd, eps1, eps2):
    """Transmission from thermal dipoles in body 1 and Joule heat in body 2.

    Lengths in units of 1/k, vacuum permittivity 1. The unknowns are the
    potential amplitudes: below the source sheet, two between sheet and
    surface, two in the gap, one in body 2.
    """
    ep, em = np.exp(kd), np.exp(-kd)

    def heat(depth):
        es, el = np.exp(-depth), np.exp(depth)
        matrix = np.array([
            [-es, es, el, 0, 0, 0],
            [-es, es, -el, 0, 0, 0],
            [0, 1, 1, -1, -1, 0],
            [0, eps1, -eps1, 1, -1, 0],
            [0, 0, 0, em, ep, -em],
            [0, 0, 0, -em, ep, eps2 * em]], dtype=complex)
        sources = np.zeros((6, 2), dtype=complex)
        sources[0, 0] = 1 / eps1        # normal dipoles: potential jump
        sources[1, 1] = 1j / eps1       # in-plane dipoles: slope jump
        amplitude = np.linalg.solve(matrix, sources)[5]
        return np.sum(abs(amplitude)**2) * em**2

    integral = quad(heat, 0, 15, epsabs=1e-13, epsrel=1e-9)[0]
    return 4 * eps1.imag * eps2.imag * integral


def best_kd(r1, r2):
    res = minimize_scalar(lambda u: -transmission(u, r1, r2),
                          bounds=(0, 12), method="bounded",
                          options={"xatol": 1e-10})
    return res.x, -res.fun


# ---- transmission formula against fluctuating dipoles ----
worst_dipole = 0.0
for R_test in (0.6, 3.0, 12.0):
    eps_test = (1 + 1j * R_test) / (1 - 1j * R_test)
    assert abs(abs(eps_test) - 1) < 1e-12
    for kd in (0.3, 1.1, 2.5):
        direct = dipole_transmission(kd, eps_test, eps_test)
        closed = 1 / np.cosh(kd - np.log(R_test))**2
        worst_dipole = max(worst_dipole, abs(direct - closed))
eps_a, eps_b = -1.3 + 0.4j, 2.0 + 0.7j
r_a, r_b = [(e - 1) / (e + 1) for e in (eps_a, eps_b)]
worst_dipole = max(worst_dipole, abs(
    dipole_transmission(0.8, eps_a, eps_b) - transmission(0.8, r_a, r_b)))
assert worst_dipole < 1e-7

# ---- peak for any phase, and absence of a unit peak for R < 1 ----
for size, phase in ((1.5, 0.4), (4.0, 1.57), (9.0, 2.6)):
    r = size * np.exp(1j * phase)
    kd_peak, height = best_kd(r, r)
    assert abs(kd_peak - np.log(size)) < 1e-5 and abs(height - 1) < 1e-9
    u = 0.37
    shape = np.sin(phase)**2 / (np.sinh(u - np.log(size))**2
                               + np.sin(phase)**2)
    assert abs(transmission(u, r, r) - shape) < 1e-12
R_low = 0.5
low_curve = transmission(np.linspace(0, 8, 4001), 1j * R_low, 1j * R_low)
assert np.argmax(low_curve) == 0 and low_curve[0] < 0.99

# ---- example: rough typical values for cubic silicon carbide ----
eps_inf, E_TO, E_LO, gamma = 6.5, 99.0, 121.0, 0.6     # energies in meV
gap = 20.0                                             # nm
T_hot, T_cold = 330.0, 300.0                           # K
softening = 0.0025                                     # meV/K, rough
branch_width, lattice = 10.0, 0.44                     # meV, nm, rough
gap_error = 1.0                                        # nm


def permittivity(E, shift=0.0, damping=gamma):
    to, lo = E_TO - shift, E_LO - shift
    return eps_inf * (lo**2 - E**2 - 1j * damping * E) / (
        to**2 - E**2 - 1j * damping * E)


def reflection(E, shift=0.0, damping=gamma):
    eps = permittivity(E, shift, damping)
    return (eps - 1) / (eps + 1)


E_surface = np.sqrt((eps_inf * E_LO**2 + E_TO**2) / (eps_inf + 1))
E0 = brentq(lambda E: reflection(E).real, E_surface, E_surface + gamma,
            xtol=1e-12)
r0, eps0 = reflection(E0), permittivity(E0)
R = r0.imag
assert R > 1 and abs(r0.real) < 1e-6 and abs(abs(eps0) - 1) < 1e-7
k_star = np.log(R) / gap
kd_num, tau_num = best_kd(r0, r0)
assert abs(kd_num / gap - k_star) < 1e-6 and abs(tau_num - 1) < 1e-9
tau_dipole = dipole_transmission(k_star * gap, eps0, eps0)
assert abs(tau_dipole - 1) < 1e-6

half = [brentq(lambda u: transmission(u, r0, r0) - 0.5, lo, hi) / gap
        for lo, hi in ((0, kd_num), (kd_num, 12))]
for point, sign in zip(half, (-1, 1)):
    assert abs(point * gap - np.log(R)
               - sign * np.arccosh(np.sqrt(2))) < 1e-6

# ---- channels per area and spectral heat flux ----
channels = np.log(1 + R**2) / (2 * np.pi * gap**2)      # nm^-2
channels_num = quad(lambda u: u * transmission(u, r0, r0), 0, 30,
                    points=[kd_num], limit=300)[0] / (2 * np.pi * gap**2)
assert abs(channels_num / channels - 1) < 1e-7
meV = 1e-3 * const.e


def thermal_energy(T):
    return E0 / np.expm1(E0 * meV / (const.k * T))      # meV


delta_theta = thermal_energy(T_hot) - thermal_energy(T_cold)
flux = delta_theta * meV * channels * 1e18 / const.h * meV  # W/m^2 per meV

# ---- retardation: full Fresnel coefficients ----
k0 = E0 * meV / (const.hbar * const.c) * 1e-9           # nm^-1


def retarded(k, polarization="p"):
    q0 = np.sqrt(k**2 - k0**2)
    q1 = np.sqrt(k**2 - eps0 * k0**2 + 0j)
    if polarization == "p":
        r = (eps0 * q0 - q1) / (eps0 * q0 + q1)
    else:
        r = (q0 - q1) / (q0 + q1)
    return transmission(q0 * gap, r, r)


res = minimize_scalar(lambda k: -retarded(k), method="bounded",
                      bounds=(0.3 * k_star, 3 * k_star),
                      options={"xatol": 1e-11})
k_retarded, tau_retarded = res.x, -res.fun
assert abs(k_retarded / k_star - 1) < 1e-2
assert abs(tau_retarded - 1) < 1e-6
channels_ret = sum(quad(lambda k: k * retarded(k), lo, hi, limit=500)[0]
                   for lo, hi in ((k0, 3 * k0), (3 * k0, k_star),
                                  (k_star, 30 / gap))) / (2 * np.pi)
assert abs(channels_ret / channels - 1) < 1e-2
tau_s = retarded(k_star, "s")
assert tau_s < 1e-3
channels_far = k0**2 / (4 * np.pi)                      # one polarization

# ---- other neglected effects ----
tau_gap = transmission(k_star * (gap + gap_error), r0, r0)
dispersion = branch_width * np.sin(k_star * lattice / 4)**2
shift_hot = softening * (T_hot - T_cold)
gamma_hot = gamma * T_hot / T_cold                      # classical broadening
r_hot = reflection(E0, shift_hot, gamma_hot)
kd_mis, tau_mis = best_kd(r_hot, r0)
p1, p2 = np.angle(r_hot), np.angle(r0)
tau_pair = np.sin(p1) * np.sin(p2) / np.sin((p1 + p2) / 2)**2
assert abs(tau_mis - tau_pair) < 1e-9 and tau_mis < 1
assert abs(kd_mis - 0.5 * np.log(abs(r_hot * r0))) < 1e-5
channels_mis = quad(lambda u: u * transmission(u, r_hot, r0), 0, 30,
                    points=[kd_mis], limit=300)[0] / (2 * np.pi * gap**2)

print(f"Largest error, dipole sum vs formula: {worst_dipole:.1e}")
print(f"R = {R_low}: largest transmission, at k = 0: {low_curve[0]:.4f}")
print(f"High-frequency permittivity (rough): {eps_inf}")
print(f"TO, LO phonon energies (rough): {E_TO}, {E_LO} meV")
print(f"Damping (rough): {gamma} meV")
print(f"Gap: {gap} nm")
print(f"Temperatures: {T_hot}, {T_cold} K")
print(f"Energy where lossless eps = -1: {E_surface:.4f} meV")
print(f"Energy where Re r = 0: {E0:.4f} meV")
print(f"Permittivity there: {eps0.real:.5f} + {eps0.imag:.5f} i")
print(f"R: {R:.3f}")
print(f"ln R: {np.log(R):.4f}")
print(f"Peak wavevector ln(R)/d: {k_star:.5f} nm^-1")
print(f"Peak wavevector: {k_star * 1e9:.4e} m^-1")
print(f"In-plane wavelength at peak: {2 * np.pi / k_star:.2f} nm")
print(f"Decay length 1/k at peak: {1 / k_star:.3f} nm")
print(f"Transmission at peak, dipole sum: {tau_dipole:.7f}")
print(f"Transmission at k = 0 (quasistatic): {transmission(0, r0, r0):.5f}")
print(f"arcosh(sqrt 2): {np.arccosh(np.sqrt(2)):.4f}")
print(f"Half-height wavevectors: {half[0]:.5f}, {half[1]:.5f} nm^-1")
print(f"Channels per area: {channels:.4e} nm^-2")
print(f"Far-field limit, one polarization: {channels_far:.4e} nm^-2")
print(f"Ratio near field / far-field limit: {channels / channels_far:.4e}")
print(f"Difference of thermal energies: {delta_theta:.4f} meV")
print(f"Spectral heat flux at this energy: {flux:.4e} W/m^2 per meV")
print(f"Vacuum wavevector omega/c: {k0:.4e} nm^-1")
print(f"Ratio peak wavevector / vacuum wavevector: {k_star / k0:.1f}")
print(f"Retarded peak shift, relative: {k_retarded / k_star - 1:.1e}")
print(f"Retarded channels, relative change: {channels_ret/channels-1:.1e}")
print(f"s-polarized transmission at peak wavevector: {tau_s:.1e}")
print(f"Gap error: {gap_error} nm; transmission at old k: {tau_gap:.4f}")
print(f"Optical branch width (rough): {branch_width} meV")
print(f"Lattice constant (rough): {lattice} nm")
print(f"Bulk phonon shift at peak k, no surface coupling: {dispersion:.1e} meV")
print(f"Softening rate (rough): {softening} meV/K")
print(f"Hot crystal: shift {shift_hot:.3f} meV, damping {gamma_hot:.3f} meV")
print(f"Hot reflection coefficient: {r_hot.real:.3f} + {r_hot.imag:.3f} i")
print(f"Hot-cold pair, best transmission: {tau_mis:.4f}")
print(f"Hot-cold pair, best wavevector: {kd_mis / gap:.5f} nm^-1")
print(f"Hot-cold pair, channels / identical: {channels_mis/channels:.4f}")
print("ALL CHECKS PASSED")
```

Printed output:

```
Largest error, dipole sum vs formula: 9.3e-14
R = 0.5: largest transmission, at k = 0: 0.6400
High-frequency permittivity (rough): 6.5
TO, LO phonon energies (rough): 99.0, 121.0 meV
Damping (rough): 0.6 meV
Gap: 20.0 nm
Temperatures: 330.0, 300.0 K
Energy where lossless eps = -1: 118.3033 meV
Energy where Re r = 0: 118.3173 meV
Permittivity there: -0.99194 + 0.12669 i
R: 15.723
ln R: 2.7551
Peak wavevector ln(R)/d: 0.13775 nm^-1
Peak wavevector: 1.3775e+08 m^-1
In-plane wavelength at peak: 45.61 nm
Decay length 1/k at peak: 7.259 nm
Transmission at peak, dipole sum: 1.0000000
Transmission at k = 0 (quasistatic): 0.01605
arcosh(sqrt 2): 0.8814
Half-height wavevectors: 0.09369, 0.18182 nm^-1
Channels per area: 2.1940e-03 nm^-2
Far-field limit, one polarization: 2.8610e-08 nm^-2
Ratio near field / far-field limit: 7.6689e+04
Difference of thermal energies: 0.6447 meV
Spectral heat flux at this energy: 5.4799e+04 W/m^2 per meV
Vacuum wavevector omega/c: 5.9960e-04 nm^-1
Ratio peak wavevector / vacuum wavevector: 229.7
Retarded peak shift, relative: 1.3e-05
Retarded channels, relative change: -5.9e-06
s-polarized transmission at peak wavevector: 5.8e-15
Gap error: 1.0 nm; transmission at old k: 0.9813
Optical branch width (rough): 10.0 meV
Lattice constant (rough): 0.44 nm
Bulk phonon shift at peak k, no surface coupling: 2.3e-03 meV
Softening rate (rough): 0.0025 meV/K
Hot crystal: shift 0.075 meV, damping 0.660 meV
Hot reflection coefficient: -2.859 + 13.348 i
Hot-cold pair, best transmission: 0.9888
Hot-cold pair, best wavevector: 0.13422 nm^-1
Hot-cold pair, channels / identical: 0.9600
ALL CHECKS PASSED
```
